# Edge diffusion and the wavelength of meandering steps: verification in Python

```python
"""
Meandering of a growing step train with one-sided attachment and edge diffusion.

Result under test (in-phase steps, wavenumber q, step spacing l):
  omega = Omega F [q l tanh(q l) + sech(q l) - 1]
          - (Omega^2 stiffness / kT) [D c_eq q^3 tanh(q l) + D_e n_e q^4]
and, for q l << 1, the selected wavelength
  lambda = 4 pi sqrt((B_t + B_e) / (Omega F l^2)),
  B_t = Omega^2 stiffness D c_eq l / kT,  B_e = Omega^2 stiffness D_e n_e / kT.
Omega: area per atom; F: flux per area; D, c_eq: terrace diffusivity and
equilibrium adatom density; D_e, n_e: edge diffusivity and line density.

Scaled variables: lengths in l, time in 1/(Omega F), x = q l,
g = B_t/(Omega F l^4), e = B_e/(Omega F l^4), s = l / (barrier length).
"""
import numpy as np
import sympy as sp
from scipy.optimize import minimize_scalar
from scipy.constants import k as k_joule, e as charge

k_ev = k_joule / charge


def dispersion(x, g, e, phase=0.0):
    """Derived linear growth rate, scaled."""
    return (x*np.tanh(x) + np.exp(1j*phase)/np.cosh(x) - 1
            - g*x**3*np.tanh(x) - e*x**4)


def curved_step_rate(x, g, e, phase=0.0, s=0.0, amp=1e-3, modes=6, npts=32):
    """Growth rate from diffusion between two curved steps, not linearized.
    u solves Laplace(u) = -1; u = g*curvature on the front of the rear step;
    the next step has a no-flux (s=0) or finite-barrier condition.
    A finite barrier is supported for in-phase steps."""
    assert s == 0.0 or phase == 0.0
    X = 2*np.pi/x*np.arange(npts)/npts

    def edge(shift):
        h = amp*np.cos(x*X + shift)
        hp = -amp*x*np.sin(x*X + shift)
        jac = np.sqrt(1 + hp**2)
        return h, hp, jac, x**2*h/jac**3

    def basis(z):
        one, zero = np.ones(npts), np.zeros(npts)
        u, ux, uz = [one, z], [zero, zero], [zero, one]
        for n in range(1, modes + 1):
            q = n*x
            c, d = np.cos(q*X), np.sin(q*X)
            for trig, slope in ((c, -q*d), (d, q*c)):
                for sign, f in ((-1, np.exp(-q*z)), (1, np.exp(q*(z-1)))):
                    u.append(trig*f)
                    ux.append(slope*f)
                    uz.append(sign*q*trig*f)
        return np.array(u).T, np.array(ux).T, np.array(uz).T

    h0, p0, j0, k0 = edge(0.0)
    h1, p1, j1, k1 = edge(phase)
    z1 = 1 + h1
    u0, ux0, uz0 = basis(h0)
    u1, ux1, uz1 = basis(z1)
    normal0 = uz0 - p0[:, None]*ux0
    normal1 = uz1 - p1[:, None]*ux1
    matrix = np.vstack([u0, normal1 + s*j1[:, None]*u1])
    rhs = np.concatenate([g*k0 + h0**2/2, z1 + s*j1*(g*k1 + z1**2/2)])
    coef = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
    assert np.max(np.abs(matrix @ coef - rhs)) < 1e-8
    rate = (normal0 @ coef - h0) - (normal1 @ coef - z1)
    wave = 1j*x*np.fft.fftfreq(npts, 1/npts)

    def ddx(f):
        return np.fft.ifft(wave*np.fft.fft(f)).real

    rate = rate + e*ddx(ddx(k0)/j0)
    return 2*np.fft.fft(rate)[1]/(npts*amp)


def peak(rate, guess):
    res = minimize_scalar(lambda x: -np.real(rate(x)), method="bounded",
                          bounds=(0.4*guess, 1.8*guess),
                          options={"xatol": 1e-9})
    return res.x


# Dispersion against the curved-step solution, including phase shifts
worst = 0.0
for x in (0.3, 0.8, 2.0):
    for g, e in ((0.0, 0.0), (0.7, 0.0), (0.0, 0.5), (0.4, 0.9)):
        for phase in (0.0, 1.1, np.pi):
            error = abs(curved_step_rate(x, g, e, phase)
                        - dispersion(x, g, e, phase))
            worst = max(worst, error/(1 + g*x**3 + e*x**4))
assert worst < 1e-5
rates = [curved_step_rate(0.6, 0.4, 0.3, p).real
         for p in np.linspace(-np.pi, np.pi, 13)]
assert np.argmax(rates) == 6

# Long-wave expansions
y = sp.symbols("y")
drive = sp.series(y*sp.tanh(y) + 1/sp.cosh(y) - 1, y, 0, 6).removeO()
assert sp.simplify(drive - (y**2/2 - y**4/8)) == 0
cap = sp.series(y**3*sp.tanh(y), y, 0, 8).removeO()
assert sp.simplify(cap - (y**4 - y**6/3)) == 0

# Stiffness from the energy of a tilted step, and from step repulsion
p, g0, g1, g2, A, ell = sp.symbols("p g0 g1 g2 A ell", positive=True)
angle = sp.atan(p)
line = (g0 + g1*angle + g2*angle**2/2)*sp.sqrt(1 + p**2)
assert sp.simplify(sp.diff(line, p, 2).subs(p, 0) - g0 - g2) == 0
repulsion = A/(ell*sp.cos(angle))**2*sp.sqrt(1 + p**2)
assert sp.simplify(sp.diff(repulsion, p, 2).subs(p, 0) - 3*A/ell**2) == 0

# Edge current on a hopping chain with a small chemical-potential difference
sites, hop, density, dmu = 30, 2.0, 0.01, 0.02
chain = hop*(np.diag(-2*np.ones(sites)) + np.diag(np.ones(sites-1), 1)
             + np.diag(np.ones(sites-1), -1))
source = np.zeros(sites)
source[0] = -hop*density*np.exp(dmu/2)
source[-1] = -hop*density*np.exp(-dmu/2)
occupation = np.linalg.solve(chain, source)
current = hop*(occupation[10] - occupation[11])
assert abs(current/(hop*density*dmu/(sites + 1)) - 1) < 1e-3

# First correction to the selected wavelength, for several edge fractions
x_small = 0.1
for fraction in (0.0, 0.5, 1.0):
    total = 1/(4*x_small**2)
    x_top = peak(lambda x: dispersion(x, (1-fraction)*total, fraction*total),
                 x_small)
    assert abs((x_small/x_top - 1)/x_small**2 - fraction/4) < 0.01

# Finite barrier: weaker drive, unchanged long-wave smoothing
for s in (0.2, 1.0):
    free = curved_step_rate(0.1, 0.0, 0.0, s=s).real
    assert abs(free/0.1**2*2*(1 + s) - 1) < 0.02
    damped = curved_step_rate(0.1, 50.0, 0.0, s=s).real
    assert abs((free - damped)/(50*0.1**4) - 1) < 0.02

# Worked example: rough values for vicinal Cu(111), except the stiffness,
# which is an illustrative low value. A nearest-neighbour lattice model at
# 400 K gives about 0.47 eV/nm for strongly kinked steps and more for other
# orientations; with 0.47 eV/nm the wavelength is about 370 nm.
T = 400.0                # K
a = 0.256                # nm, atomic spacing
l = 10.0                 # nm, step spacing
ml_rate = 0.02           # monolayers per second
nu = 1e13                # 1/s
E_diff, E_form = 0.04, 0.73   # eV, terrace hop and adatom formation
E_edge = 0.65            # eV, effective activation of D_e n_e
E_barrier = 0.20         # eV, extra barrier for descending a step
stiffness = 0.13         # eV/nm, illustrative; low for Cu(111) steps
kT = k_ev*T
area = np.sqrt(3)/2*a**2
flux = ml_rate/area
D = a**2*nu*np.exp(-E_diff/kT)
c_eq = np.exp(-E_form/kT)/area
terrace_cond = D*c_eq*l
edge_cond = a*nu*np.exp(-E_edge/kT)
B_t = area**2*stiffness*terrace_cond/kT
B_e = area**2*stiffness*edge_cond/kT
drive_coef = area*flux*l**2


def wavelength(B):
    return 4*np.pi*np.sqrt(B/drive_coef)


lam_t, lam_e, lam = wavelength(B_t), wavelength(B_e), wavelength(B_t + B_e)
omega_top = drive_coef**2/(16*(B_t + B_e))
g_ex, e_ex = B_t/(drive_coef*l**2), B_e/(drive_coef*l**2)
x0 = 2*np.pi*l/lam
f_e = B_e/(B_t + B_e)
x_num = peak(lambda x: curved_step_rate(x, g_ex, e_ex), x0)
lam_num = 2*np.pi*l/x_num
lam_corr = lam*(1 + f_e*x0**2/4)
assert abs(lam_num/lam_corr - 1) < 0.01
omega_num = curved_step_rate(x_num, g_ex, e_ex).real*area*flux

# Sum of squares and lengthening factor from the curved-step solver,
# at a flux twenty times lower so that the waves are long
G, E = 20*g_ex, 20*e_ex
long_both = 1/peak(lambda x: curved_step_rate(x, G, E), 0.5/np.sqrt(G+E))
long_t = 1/peak(lambda x: curved_step_rate(x, G, 0.0), 0.5/np.sqrt(G))
long_e = 1/peak(lambda x: curved_step_rate(x, 0.0, E), 0.5/np.sqrt(E))
assert abs(long_both**2/(long_t**2 + long_e**2) - 1) < 0.01
assert abs(long_both/long_t/np.sqrt(1 + B_e/B_t) - 1) < 0.01

# Sizes of neglected effects
l_barrier = a*np.exp(E_barrier/kT)
s_ex = l/l_barrier
x_bar = peak(lambda x: curved_step_rate(x, g_ex, e_ex, s=s_ex), x0)
lam_bar = 2*np.pi*l/x_bar
segment = 2*a
kink_ratio = segment**2/(a*l)
repulsion_ratio = 3*np.pi**2/6*(kT/(stiffness*l))**2
supersat = flux*l**2/(2*D*c_eq)
r_crit = area*stiffness/(kT*np.log(1 + supersat))
edge_excess = flux*l*segment**2/(12*edge_cond)
advection = drive_coef/D
energy_factor = np.exp(0.05/(2*kT))

print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Atomic spacing: {a:.3f} nm; area per atom: {area:.5f} nm^2")
print(f"Step spacing l: {l:.1f} nm; growth rate: {ml_rate:.3f} ML/s")
print(f"Flux F: {flux:.4f} atoms/(nm^2 s)")
print(f"Attempt frequency: {nu:.1e} 1/s")
print(f"Terrace hop barrier: {E_diff:.2f} eV")
print(f"Adatom formation energy: {E_form:.2f} eV")
print(f"Effective edge activation energy: {E_edge:.2f} eV")
print(f"Extra step-edge barrier: {E_barrier:.2f} eV")
print(f"Step stiffness: {stiffness:.2f} eV/nm")
print(f"Terrace diffusivity D: {D:.3e} nm^2/s")
print(f"Equilibrium adatom density c_eq: {c_eq:.3e} 1/nm^2")
print(f"Terrace conductance D c_eq l: {terrace_cond:.3e} nm/s")
print(f"Edge conductance D_e n_e: {edge_cond:.3e} nm/s")
print(f"Terrace mobility B_t: {B_t:.2f} nm^4/s")
print(f"Edge mobility B_e: {B_e:.2f} nm^4/s")
print(f"Sum B_t + B_e: {B_t + B_e:.2f} nm^4/s")
print(f"Ratio B_e/B_t: {B_e/B_t:.4f}; edge fraction f_e: {f_e:.4f}")
print(f"Drive Omega F l^2: {drive_coef:.4f} nm^2/s")
print(f"Wavelength, terrace smoothing only: {lam_t:.1f} nm")
print(f"Wavelength, edge smoothing only: {lam_e:.1f} nm")
print(f"Wavelength, both (long-wave law): {lam:.1f} nm = {lam/1e3:.4f} um")
print(f"Lengthening factor sqrt(1+B_e/B_t): {np.sqrt(1+B_e/B_t):.4f}")
print(f"q0 l at the maximum: {x0:.4f}")
print(f"Wavelength with first correction: {lam_corr:.1f} nm")
print(f"Wavelength from curved-step solver: {lam_num:.1f} nm")
print(f"Peak growth rate, long-wave law: {omega_top:.3e} 1/s")
print(f"Peak growth rate, curved-step solver: {omega_num:.3e} 1/s")
print(f"e-folding time, long-wave law: {1/omega_top:.0f} s")
print(f"Film grown in that time: {ml_rate/omega_top:.1f} ML")
print(f"Largest scaled dispersion error in tests: {worst:.1e}")
print(f"Solver lengthening factor at F/20: {long_both/long_t:.4f}")
print(f"Solver sum-of-squares ratio at F/20: "
      f"{long_both**2/(long_t**2+long_e**2):.4f}")
print(f"Barrier length l_ES: {l_barrier:.1f} nm; l/l_ES: {s_ex:.4f}")
print(f"Wavelength with finite barrier (solver): {lam_bar:.1f} nm")
print(f"Long-wave finite-barrier factor: {np.sqrt(1+s_ex):.4f}")
print(f"Assumed straight segment between kinks: {segment:.3f} nm")
print(f"Strong kink barrier / terrace drive, equal segments on a square lattice: {kink_ratio:.3f}")
print(f"Entropic repulsion / stiffness: {repulsion_ratio:.2e}")
print(f"Largest terrace supersaturation: {supersat:.2e}")
print(f"Critical island radius if line tension equalled stiffness: {r_crit:.1f} nm")
print(f"Flux-induced / equilibrium edge adatoms: {edge_excess:.1e}")
print(f"Advection number Omega F l^2/D: {advection:.1e}")
print(f"Wavelength factor for 0.05 eV activation shift: {energy_factor:.2f}")

assert x0 < 0.5 and r_crit > l/2 and edge_excess < 0.01
print("all tests passed")
```

Running it gives:

```
Temperature: 400 K; kT: 0.03447 eV
Atomic spacing: 0.256 nm; area per atom: 0.05676 nm^2
Step spacing l: 10.0 nm; growth rate: 0.020 ML/s
Flux F: 0.3524 atoms/(nm^2 s)
Attempt frequency: 1.0e+13 1/s
Terrace hop barrier: 0.04 eV
Adatom formation energy: 0.73 eV
Effective edge activation energy: 0.65 eV
Extra step-edge barrier: 0.20 eV
Step stiffness: 0.13 eV/nm
Terrace diffusivity D: 2.054e+11 nm^2/s
Equilibrium adatom density c_eq: 1.118e-08 1/nm^2
Terrace conductance D c_eq l: 2.296e+04 nm/s
Edge conductance D_e n_e: 1.654e+04 nm/s
Terrace mobility B_t: 278.89 nm^4/s
Edge mobility B_e: 200.97 nm^4/s
Sum B_t + B_e: 479.86 nm^4/s
Ratio B_e/B_t: 0.7206; edge fraction f_e: 0.4188
Drive Omega F l^2: 2.0000 nm^2/s
Wavelength, terrace smoothing only: 148.4 nm
Wavelength, edge smoothing only: 126.0 nm
Wavelength, both (long-wave law): 194.6 nm = 0.1946 um
Lengthening factor sqrt(1+B_e/B_t): 1.3117
q0 l at the maximum: 0.3228
Wavelength with first correction: 196.8 nm
Wavelength from curved-step solver: 196.7 nm
Peak growth rate, long-wave law: 5.210e-04 1/s
Peak growth rate, curved-step solver: 5.052e-04 1/s
e-folding time, long-wave law: 1919 s
Film grown in that time: 38.4 ML
Largest scaled dispersion error in tests: 2.9e-06
Solver lengthening factor at F/20: 1.3124
Solver sum-of-squares ratio at F/20: 0.9985
Barrier length l_ES: 84.7 nm; l/l_ES: 0.1180
Wavelength with finite barrier (solver): 207.5 nm
Long-wave finite-barrier factor: 1.0574
Assumed straight segment between kinks: 0.512 nm
Strong kink barrier / terrace drive, equal segments on a square lattice: 0.102
Entropic repulsion / stiffness: 3.47e-03
Largest terrace supersaturation: 7.68e-03
Critical island radius if line tension equalled stiffness: 28.0 nm
Flux-induced / equilibrium edge adatoms: 4.7e-06
Advection number Omega F l^2/D: 9.7e-12
Wavelength factor for 0.05 eV activation shift: 2.07
all tests passed
```
